# Exchange from pseudo-charge Poisson solutions and from a mixed product basis: verification in Python

```python
# Tested: exchange S_nn' = -sum_m int_cell rho*_mn V[rho_mn'], rho_mn = psi*_{m,k-q} psi_{nk},
# from the pseudo-charge Poisson solution per pair (MPB) and from a mixed product basis,
# against a brute-force FFT sum over K=q+G of Omega*4pi*rho*rho/K^2; plus multiply-add counts.
# Internal units: length R (sphere radius), Coulomb energy E0=e^2/(4 pi eps0 R).
# rs[lm,r,pair]: sphere density; rp[G,pair]: interstitial plane-wave coefficients;
# Gp: pseudo-density cutoff; L: sphere l cutoff; N: exponent of r^l (1-r^2)^N.
import numpy as np, scipy.fft as sf, scipy.linalg as sl, scipy.sparse as sp
from scipy.special import spherical_jn as jn
from scipy import constants as C
from numpy.polynomial.legendre import leggauss, legvander
pi = np.pi
Rm, am, V0J = 0.16e-9, 0.40e-9, 20e-18
a = am/Rm; Om = a**3; b = 2*pi/a
E0 = C.e**2/(4*pi*C.epsilon_0*Rm); Ek = C.hbar**2/(2*C.m_e*Rm**2)
alpha, beta, Kmax, LM, nr, Nocc, Nb = 18.0, 9.0, 4.5, 10, 40, 2, 4
tau = a*np.array([0.3, 0.2, 0.1]); kf = np.array([3, 2, 1])/8; qf = np.array([2, 1, 3])/8
cnt = [0.0]
def mm(A, B):
    cnt[0] += A.size*B.size//B.shape[-2]
    return np.matmul(A, B)
def dfac(n): return float(np.prod(np.arange(n, 0, -2, dtype=float)))
def ylm(L, v):
    rr = np.linalg.norm(v, axis=1); ct = np.where(rr > 0, v[:, 2]/np.maximum(rr, 1e-300), 1.0)
    st = np.sqrt(np.maximum(0, 1-ct**2)); ph = np.arctan2(v[:, 1], v[:, 0])
    Y = np.zeros(((L+1)**2, len(v)), complex); pmm = np.full(len(v), (4*pi)**-0.5)
    for m in range(L+1):
        if m > 0: pmm = -np.sqrt((2*m+1)/(2*m))*st*pmm
        e = np.exp(1j*m*ph); p2, p1, ap = 0*pmm, pmm, 1.0
        for l in range(m, L+1):
            if l > m:
                al = np.sqrt((4*l*l-1)/(l*l-m*m)); p1, p2, ap = al*(ct*p1-p2/ap), p1, al
            Y[l*l+l+m] = p1*e; Y[l*l+l-m] = (-1)**m*np.conj(p1*e)
    return Y
def gvecs(f, cut):
    h = int(cut/b)+2; g = np.arange(-h, h+1)
    n = np.array(np.meshgrid(g, g, g, indexing='ij')).reshape(3, -1).T
    key = np.round(np.sum((b*(n+f))**2, 1)*1e9); o = np.argsort(key, kind='stable')
    return n[o[key[o] <= cut**2*1e9+10]]
def theta(n):
    G = b*n; x = np.linalg.norm(G, axis=-1); xs = np.maximum(x, 1e-9)
    f = np.where(x > 0, jn(1, xs)/xs, 1/3)
    return (x == 0)-4*pi/Om*f*np.exp(-1j*(G@tau))
def pseudo_radial(l, N, x): return dfac(2*l+2*N+3)/dfac(2*l+1)*jn(l+N+1, x)/x**(N+1)

# radial Gauss mesh and Dirichlet Green matrices
xg, wg = leggauss(nr); r = (xg+1)/2; w = wg/2
Sp = np.hstack([r[:, None]*r, r[:, None]+(1-r[:, None])*r])
Sw = np.hstack([r[:, None]*w, (1-r[:, None])*w])
Pint = legvander(2*Sp-1, nr-1)@np.linalg.inv(legvander(xg, nr-1))
lo, hi = np.minimum(Sp, r[:, None]), np.maximum(Sp, r[:, None])
Green = [4*pi/(2*l+1)*np.einsum('is,isj->ij', Sw*Sp**2*((lo/hi)**l/hi-(lo*hi)**l), Pint)
         for l in range(LM+1)]
for l in (0, 3, 10):
    ex = 4*pi/49*(jn(l, 7*r)-r**l*jn(l, 7.0))
    assert abs(Green[l]@jn(l, 7*r)-ex).max() < 1e-9*abs(ex).max()
xq, wq = leggauss(200); rq, wq = (xq+1)/2, wq/2
for l, N, x in ((0, 0, 3.3), (0, 15, 22.0), (2, 7, 11.0), (10, 5, 17.5)):
    f = rq**l*(1-rq**2)**N; f /= np.sum(wq*rq**(l+2)*f)
    assert abs(np.sum(wq*rq**2*jn(l, x*rq)*f)/pseudo_radial(l, N, x)-1) < 1e-8
ct, wt = leggauss(16); phi = 2*pi*np.arange(32)/32; st = np.sqrt(1-ct**2)
nh = np.array([np.outer(st, np.cos(phi)), np.outer(st, np.sin(phi)),
               np.outer(ct, 1+0*phi)]).reshape(3, -1).T
YW = (np.conj(ylm(LM, nh))*np.repeat(wt, 32)*2*pi/32).T
loc = r[:, None, None]*nh[None]; lof = np.repeat(np.arange(LM+1), 2*np.arange(LM+1)+1)

# model states on a 40^3 grid
Ng = 40; x1 = a*np.arange(Ng)/Ng
X = np.array(np.meshgrid(x1, x1, x1, indexing='ij')).reshape(3, -1).T
n1 = np.round(sf.fftfreq(Ng)*Ng)
NN = np.array(np.meshgrid(n1, n1, n1, indexing='ij')).reshape(3, -1).T
D = X-tau; D -= a*np.round(D/a); D2 = np.sum(D**2, 1)
g1 = [sum(np.exp(-beta*(x1-tau[i]-s*a)**2) for s in range(-2, 3)) for i in range(3)]
Vw = -(V0J/Ek)*np.einsum('i,j,k->ijk', *g1).ravel()
def fft3(u, N): return sf.fftn(u.reshape(-1, N, N, N), axes=(1, 2, 3))/N**3
def local(d):
    g = np.exp(-alpha*np.sum(d**2, -1))
    return np.array([6*g, 50*d[..., 0]*g, 50*d[..., 1]*g, 50*d[..., 2]*g])
def states(f, nst):
    n = gvecs(f, Kmax); k = b*f
    U = np.vstack([np.exp(1j*b*(n@X.T))/Om**.5, local(D)*np.exp(-1j*((tau+D)@k))])
    F = fft3(U, Ng).reshape(len(U), -1)
    S = Om*np.conj(F)@F.T
    H = Om*(np.conj(F)*np.sum((b*(NN+f))**2, 1))@F.T+(np.conj(U)*Vw)@U.T*Om/Ng**3
    e, c = sl.eigh((H+H.conj().T)/2, (S+S.conj().T)/2); c = c[:, :nst].T
    cp = c[:, :len(n)]/Om**.5
    pw = (cp@np.exp(1j*(b*(n+f))@(tau+loc).reshape(-1, 3).T)).reshape(nst, nr, -1)
    full = pw+np.tensordot(c[:, len(n):], local(loc), 1)
    sm = np.zeros((nst, 12, 12, 12), complex); sm[:, n[:, 0], n[:, 1], n[:, 2]] = cp
    return dict(e=e[:nst], u=c@U, pw=pw, full=full, n=len(n),
                sm=sf.ifftn(sm, axes=(1, 2, 3))*12**3)
def pairs(so, sn, f):
    prod = lambda key: np.array([np.conj(so[key][m])*sn[key][n]
                                 for m in range(Nocc) for n in range(Nb)])
    sph = lambda z: np.ascontiguousarray((z@YW).transpose(2, 1, 0))
    n = gvecs(f, 2*Kmax)
    rp = fft3(prod('sm'), 12)[:, n[:, 0], n[:, 1], n[:, 2]].T.copy()
    F = fft3(prod('u'), Ng).reshape(Nocc, Nb, -1); K2 = np.sum((b*(NN+f))**2, 1)
    cou = np.where(K2 > 0, 4*pi/np.maximum(K2, 1e-30), 0)
    ref = -Om*sum((np.conj(F[m])*cou)@F[m].T for m in range(Nocc))
    return sph(prod('full')), rp, sph(prod('pw')), ref

def make_op(f, Gp, rule):
    n = gvecs(f, Gp); nG = len(gvecs(f, 2*Kmax)); K = b*(n+f); x = np.linalg.norm(K, axis=1)
    xu, inv = np.unique(np.round(x, 11), return_inverse=True); xs = np.maximum(xu, 1e-6)
    Y = ylm(LM, K); ph = np.exp(1j*(K@tau)); il = (1j**lof)[:, None]
    tab = lambda fn: np.array([fn(l)[inv] for l in range(LM+1)])[lof]
    Bd = 4*pi*il*np.conj(Y)*ph
    M = (Bd*tab(lambda l: np.where((xu > 0) | (l == 0), jn(l+1, xs)/xs, 0)))[:, :nG]
    Ps = (np.conj(Bd)/Om*tab(lambda l: np.where(
        xu > 0, pseudo_radial(l, rule(l), np.maximum(xu, 0.1)), 0))).T
    N = sf.next_fast_len(int(2*(abs(n).max()+abs(n[:nG]).max())+1))
    m1 = np.round(sf.fftfreq(N)*N)
    th = theta(np.stack(np.meshgrid(m1, m1, m1, indexing='ij'), -1))
    return dict(n=n, nG=nG, M=M, Ps=Ps, Bd=Bd*tab(lambda l: jn(l, xu)), N=N,
                th=sf.ifftn(th)*N**3, cou=np.where(x > 0, 4*pi/np.maximum(x, 1e-9)**2, 0))
def poisson(op, rs, rp, L):
    A, nc, n, N, nG = (L+1)**2, rp.shape[1], op['n'], op['N'], op['nG']
    qs = np.vstack([mm((w*r**(l+2))[None], rs[l*l:(l+1)**2])[:, 0] for l in range(L+1)])
    dq = qs-mm(op['M'][:A], rp)
    V = mm(op['Ps'][:, :A], dq); V[:nG] += rp; V *= op['cou'][:, None]; cnt[0] += V.size
    vb = mm(op['Bd'][:A], V)
    Vs = np.concatenate([mm(Green[l], rs[l*l:(l+1)**2]) for l in range(L+1)])
    Vs += (r[None]**lof[:A, None])[:, :, None]*vb[:, None]; cnt[0] += Vs.size
    g = np.zeros((nc, N, N, N), complex); g[:, n[:, 0], n[:, 1], n[:, 2]] = V.T
    g = sf.fftn(sf.ifftn(g, axes=(1, 2, 3))*op['th'], axes=(1, 2, 3))
    cnt[0] += g.size*(np.log2(N**3)+1)
    return Vs, g[:, n[:nG, 0], n[:nG, 1], n[:nG, 2]].T, dq
def contract(left, right):
    return -sum(mm(np.conj(left[:, m*Nb:(m+1)*Nb]).T, right[:, m*Nb:(m+1)*Nb])
                for m in range(Nocc))
def mpb(op, rs, rp, L):
    Vs, W, _ = poisson(op, rs, rp, L); nc = rp.shape[1]
    lf = np.vstack([(rs[:(L+1)**2]*(w*r*r)[:, None]).reshape(-1, nc), Om*rp])
    return contract(lf, np.vstack([Vs.reshape(-1, nc), W]))
weinert = lambda Gp: (lambda l: max(int(Gp/2)-l, 0))
def c_solve(t, op, L):
    nG, nP, nF = t*op['nG'], t*len(op['n']), t*op['N']**3
    return t*(L+1)**2*(2*nr+nr*nr+nG+2*nP)+nP+nF*(np.log2(nF)+1)
def c_mpb(t, op, L): return c_solve(t, op, L)+t*Nb*t*((L+1)**2*nr+op['nG'])

sk, skq = states(kf, Nb), states(kf-qf, Nocc)
rs, rp, rspw, Sref = pairs(skq, sk, qf)
err = lambda S, R: abs(S-R).max()/abs(R).max()
row = lambda v, f='%.5f': ' '.join(f % z for z in v)
print(f"a={am*1e9:.2f} nm R={Rm*1e9:.2f} nm V0={V0J*1e18:.0f} aJ alphaR2={alpha:.0f} betaR2={beta:.0f}")
print(f"KmaxR={Kmax} Nocc={Nocc} Nb={Nb} Nr={nr} tau/a={tau/a} ref grid={Ng}^3")
print(f"k={kf} q={qf} (2pi/a), |q|R={b*np.linalg.norm(qf):.4f}, Omega/R^3={Om:.3f}")
print(f"E0={E0*1e18:.5f} aJ, hbar^2/2mR^2={Ek*1e18:.5f} aJ, plane waves k,k-q: {sk['n']},{skq['n']}")
print("bands k (aJ):", row(sk['e']*Ek*1e18, '%.4f'), "| k-q:", row(skq['e']*Ek*1e18, '%.4f'))
ops = {G: make_op(qf, G, weinert(G)) for G in (10, 15, 20, 30)}; top = ops[30]; nG = top['nG']
qnum = np.einsum('ar,arc->ac', w*r[None]**(lof[:, None]+2), rspw)
assert abs(top['M']@rp-qnum).max() < 1e-8*abs(qnum).max()
est = Om*30**3/(6*pi**2); assert abs(len(top['n'])/est-1) < 0.03
print(f"N_G={nG}; N_G'(30)={len(top['n'])}, estimate {est:.0f}")
E = {}
for G, op in ops.items():
    for L in (4, 6, 8, 10):
        cnt[0] = 0; S = mpb(op, rs, rp, L); E[G, L] = err(S, Sref)
        assert abs(cnt[0]/(Nocc*Nb)/c_mpb(1, op, L)-1) < 1e-12
    print(f"G'R={G} N_G'={len(op['n'])} FFT={op['N']}^3 rel.err L=4,6,8,10:",
          row([E[G, L] for L in (4, 6, 8, 10)], '%.1e'))
Smpb = S
assert E[30, 10] < 1e-5 and E[10, 10] > 10*E[20, 10] and E[15, 10] > 10*E[30, 10]
assert E[30, 4] > 10*E[30, 10]
dq = poisson(top, rs, rp, LM)[2]
print("max|dq_lm|/R^l, l=0,1,2,4,8:", row([abs(dq[lof == l]).max() for l in (0, 1, 2, 4, 8)], '%.2e'))
for N in (0, 40):
    eN = err(mpb(make_op(qf, 30, lambda l: N), rs, rp, LM), Sref)
    assert eN > 10*E[30, 10]
    print(f"fixed N={N}, G'R=30, L=10: rel.err {eN:.1e}")
print("S_nn FFT ref (aJ):", row(Sref.diagonal().real*E0*1e18, '%.6f'))
print("S_nn MPB     (aJ):", row(Smpb.diagonal().real*E0*1e18, '%.6f'))
print("S_nn MPB     (eV):", row(Smpb.diagonal().real*E0/C.e, '%.5f'))
print(f"|S_12| ref {abs(Sref[0,1])*E0*1e18:.6f} aJ, MPB {abs(Smpb[0,1])*E0*1e18:.6f} aJ")

# q = 0 with the K = 0 term omitted
z = np.zeros(3); s0, p0, pw0, R0 = pairs(sk, sk, z); op0 = make_op(z, 30, weinert(30))
Q = (4*pi)**.5*(w*r*r)@s0[0]+Om*theta(-op0['n'][:op0['nG']])@p0
assert abs(Q-np.eye(Nocc, Nb).ravel()).max() < 1e-6
naive = err(mpb(op0, s0, p0, LM), R0)
s0[0] -= (4*pi)**.5*Q/Om; pw0[0] -= (4*pi)**.5*Q/Om; p0[0] -= Q/Om
S0 = mpb(op0, s0, p0, LM); assert err(S0, R0) < 1e-5 and naive > 1e-3
Vs, W, dq = poisson(op0, s0, p0, LM)
mean = (4*pi)**.5*(w*r*r)@Vs[0]/Om+W[0]
form = -2*pi/(3*Om)*(4*pi)**.5*((w*r**4)@(s0[0]-pw0[0])-dq[0]*3/(2*weinert(30)(0)+5))
assert abs(mean-form).max() < 1e-4*abs(form).max()
print("q=0 S_nn ref (aJ):", row(R0.diagonal().real*E0*1e18, '%.6f'))
print(f"q=0 rel.err neutralised {err(S0, R0):.1e}, not neutralised {naive:.1e}")
print(f"q=0 mean V pair 11: {mean[0].real*E0*1e18:.6f} aJ, formula {form[0].real*E0*1e18:.6f} aJ")

# a moment-free l=2 density has no potential outside its sphere (FFT only)
K2 = np.sum((b*NN)**2, 1); out = []
for cc in (0.0, 2**3.5):
    F = fft3(D[:, 0]*D[:, 2]*(np.exp(-alpha*D2)-cc*np.exp(-2*alpha*D2)), Ng).ravel()
    Vg = sf.ifftn((F*np.where(K2 > 0, 4*pi/np.maximum(K2, 1e-9), 0)).reshape(Ng, Ng, Ng))
    out.append(abs(Vg.ravel()[D2 > 1]).max())
assert out[1] < 1e-5*out[0]
print(f"outside potential, moment-free / with moment: {out[1]/out[0]:.1e}")

# mixed product basis
u = [[jn(l, s*r) for s in (1.5, 3.0, 4.5)]+([r**l*np.exp(-alpha*r*r)] if l < 2 else [])
     for l in range(9)]
def radial(l, tol):
    c = np.array([f*g*r*w**.5 for l1 in range(9) for l2 in range(l1, 9)
                  if l2-l1 <= l <= l1+l2 and (l1+l2+l) % 2 == 0 for f in u[l1] for g in u[l2]]).T
    Us, s, _ = np.linalg.svd(c/np.linalg.norm(c, axis=0), full_matrices=False)
    B = Us[:, s*s > tol]/(r*w**.5)[:, None]
    B = B@np.linalg.qr((B.T@(w*r**(l+2)))[:, None], mode='complete')[0]
    g = (B[:, 1:].T*(w*r*r))@Green[l]@B[:, 1:]
    B[:, 1:] = B[:, 1:]@np.linalg.eigh((g+g.T)/2)[1]
    return B
def project(Bs, f):
    return np.vstack([mm(B.T*(w*r*r), f[l*l:(l+1)**2]).reshape(-1, f.shape[2])
                      for l, B in enumerate(Bs)])
Bt = [radial(l, 1e-10) for l in range(LM+1)]; A = (LM+1)**2
off = np.concatenate([[0], np.cumsum([Bt[l].shape[1] for l in lof])]); nS = off[-1]
v = np.zeros((nS+nG, nS+nG), complex); mom = np.concatenate([off[:-1], nS+np.arange(nG)])
for j0 in range(0, len(mom), 32):
    js = np.arange(j0, min(j0+32, len(mom)))
    cs = np.zeros((A, nr, len(js)), complex); cp = np.zeros((nG, len(js)), complex)
    for i, j in enumerate(js):
        if j < A: cs[j, :, i] = Bt[lof[j]][:, 0]
        else: cp[j-A, i] = Om**-.5
    Vs, W, _ = poisson(top, cs, cp, LM)
    v[:, mom[js]] = np.vstack([project(Bt, Vs), Om**.5*W])
for i, l in enumerate(lof):
    v[off[i]:off[i+1], off[i]+1:off[i+1]] = (Bt[l].T*(w*r*r))@Green[l]@Bt[l][:, 1:]
# the non-hermiticity comes from the G' cutoff in single high-l sphere columns; full densities have small high-l dq
herm = abs(v-v.conj().T).max()/abs(v).max(); assert herm < 1e-3
c = np.vstack([project(Bt, rs), Om**.5*rp]); St = contract(c, v@c)
assert err(St, Smpb) < 1e-5 and err(St, Sref) < 2e-5
print(f"tight basis: N_P={nS+nG}, non-hermiticity {herm:.1e}, "
      f"err vs MPB {err(St, Smpb):.1e}, vs ref {err(St, Sref):.1e}")
LP, tol, GP = 6, 1e-4, 1.5*Kmax
Bw = [radial(l, tol) for l in range(LP+1)]; nGP = len(gvecs(qf, GP)); AP = (LP+1)**2
ow = np.concatenate([[0], np.cumsum([Bw[l].shape[1] for l in lof[:AP]])]); nSw = ow[-1]
T = np.zeros((nS+nG, nSw+nGP)); T[nS:nS+nGP, nSw:] = np.eye(nGP)
for i in range(AP):
    T[off[i]:off[i+1], ow[i]:ow[i+1]] = (Bt[lof[i]].T*(w*r*r))@Bw[lof[i]]
Tt = sp.csr_matrix(T.T); vw = (Tt@(Tt@v).T).T
vs = sp.csr_matrix(np.where(abs(vw) > 1e-8, vw, 0))
nnz_f = lambda t: (t*(AP+nGP))**2+3*t*(nSw-AP)
assert 0.98*nnz_f(1) <= vs.nnz <= nnz_f(1)
ng = top['n'][:nG]; O = theta(ng[:nGP, None]-ng[None]); Pm = np.linalg.solve(O[:, :nGP], O)
def c_pb(t, dense):
    NP = t*(nSw+nGP)
    return t*nSw*nr+t*t*nGP*nG+(NP**2 if dense else nnz_f(t))+t*Nb*NP
cnt[0] = 0
cw = np.vstack([project(Bw, rs), mm(Pm, Om**.5*rp)]); Sw_ = contract(cw, vs@cw)
assert abs((cnt[0]/(Nocc*Nb)+vs.nnz)/c_pb(1, False)-1) < 0.02
ew = err(Sw_, Sref); assert err(St, Sref) < ew < 1e-2
print(f"working basis: L_P={LP} tol={tol:.0e} G_P R={GP} radial n_l={[B.shape[1] for B in Bw]}")
print(f"N_sph={nSw} N_GP={nGP} N_P={nSw+nGP} N_m={AP+nGP} N_free={nSw-AP}")
print(f"nonzeros found {vs.nnz}, formula {nnz_f(1)}, dense {(nSw+nGP)**2}")
print("S_nn working (aJ):", row(Sw_.diagonal().real*E0*1e18, '%.6f'), f"rel.err {ew:.1e}")
Gm, Lm = min((key for key in E if E[key] <= ew), key=lambda z: c_mpb(1, ops[z[0]], z[1]))
print(f"cheapest MPB at that accuracy: G'R={Gm}, L={Lm}, rel.err {E[Gm, Lm]:.1e}")
print(f"MPB(30,10) per pair: solve {c_solve(1, top, LM):.3e}, total {c_mpb(1, top, LM):.3e}")
for t in (1, 8, 64):
    cm, cd, cs_ = c_mpb(t, ops[Gm], Lm), c_pb(t, True), c_pb(t, False)
    setup = t*(AP+nGP)*(c_solve(t, top, LM)+t*nSw*nr); be = setup/(cm-cs_)
    print(f"N_at={t}: per pair MPB {cm:.3e} dense {cd:.3e} sparse {cs_:.3e} MPB/sparse {cm/cs_:.2f}")
    print(f"N_at={t}: setup per q {setup:.3e}, break-even pairs {be:.0f}, N_k {be/(t*t*Nocc*Nb):.2f}")
print("success")
```

Output:

```
a=0.40 nm R=0.16 nm V0=20 aJ alphaR2=18 betaR2=9
KmaxR=4.5 Nocc=2 Nb=4 Nr=40 tau/a=[0.3 0.2 0.1] ref grid=40^3
k=[0.375 0.25  0.125] q=[0.25  0.125 0.375] (2pi/a), |q|R=1.1755, Omega/R^3=15.625
E0=1.44192 aJ, hbar^2/2mR^2=0.23845 aJ, plane waves k,k-q: 21,25
bands k (aJ): -3.7369 0.3726 0.7128 1.0746 | k-q: -3.8795 0.2431
N_G=192; N_G'(30)=7127, estimate 7124
G'R=10 N_G'=265 FFT=15^3 rel.err L=4,6,8,10: 4.1e-05 3.9e-05 3.9e-05 3.9e-05
G'R=15 N_G'=888 FFT=20^3 rel.err L=4,6,8,10: 3.3e-06 3.4e-06 3.5e-06 3.5e-06
G'R=20 N_G'=2121 FFT=24^3 rel.err L=4,6,8,10: 3.6e-06 2.2e-07 1.1e-07 1.1e-07
G'R=30 N_G'=7127 FFT=32^3 rel.err L=4,6,8,10: 3.6e-06 1.1e-07 5.1e-09 1.5e-09
max|dq_lm|/R^l, l=0,1,2,4,8: 1.85e-01 4.69e-03 1.14e-04 9.22e-07 6.36e-10
fixed N=0, G'R=30, L=10: rel.err 7.2e-06
fixed N=40, G'R=30, L=10: rel.err 4.8e-06
S_nn FFT ref (aJ): -3.634157 -0.811227 -0.312437 -0.297478
S_nn MPB     (aJ): -3.634157 -0.811227 -0.312437 -0.297478
S_nn MPB     (eV): -22.68263 -5.06328 -1.95008 -1.85671
|S_12| ref 0.165350 aJ, MPB 0.165350 aJ
q=0 S_nn ref (aJ): -2.645298 -0.068762 -0.202832 -0.216921
q=0 rel.err neutralised 8.0e-10, not neutralised 6.2e-02
q=0 mean V pair 11: 0.003604 aJ, formula 0.003604 aJ
outside potential, moment-free / with moment: 9.5e-07
tight basis: N_P=1241, non-hermiticity 4.2e-06, err vs MPB 8.5e-15, vs ref 1.5e-09
working basis: L_P=6 tol=1e-04 G_P R=6.75 radial n_l=[9, 8, 8, 7, 7, 6, 6]
N_sph=329 N_GP=82 N_P=411 N_m=131 N_free=280
nonzeros found 18001, formula 18001, dense 168921
S_nn working (aJ): -3.634151 -0.811226 -0.312435 -0.297473 rel.err 1.7e-06
cheapest MPB at that accuracy: G'R=20, L=6, rel.err 2.2e-07
MPB(30,10) per pair: solve 2.483e+06, total 2.503e+06
N_at=1: per pair MPB 5.143e+05 dense 1.995e+05 sparse 4.855e+04 MPB/sparse 10.59
N_at=1: setup per q 3.270e+08, break-even pairs 702, N_k 87.75
N_at=8: per pair MPB 1.710e+07 dense 1.203e+07 sparse 2.323e+06 MPB/sparse 7.36
N_at=8: setup per q 1.243e+11, break-even pairs 8417, N_k 16.44
N_at=64: per pair MPB 9.489e+08 dense 7.640e+08 sparse 1.424e+08 MPB/sparse 6.66
N_at=64: setup per q 6.053e+13, break-even pairs 75053, N_k 2.29
success
```
